\section*{Exchange Contribution to the Spin Gap at Filling One, part 2}

We study the spin gap of a two-dimensional electron layer in a perpendicular field $B$, with one spin level, $\uparrow$, of the lowest Landau level filled. The reversed spin $\downarrow$ costs $|g|\mu_BB$ more. Lengths are in units of $l=\sqrt{\hbar/(eB)}$ and interaction energies in units of $E_C=e^2/(4\pi\epsilon_0\epsilon_rl)$, unless units are shown. The kinetic energy is $\hbar\omega_c(a^\dagger a+1/2)$, with $\omega_c=eB/m^*$ and $a\phi=0$ in the lowest level.

The gap is the second difference of energies with one $\uparrow$ electron removed and one $\downarrow$ electron added, with no other spin changed. The ideal theorem gives
\begin{equation}
 \Delta=|g|\mu_BB+\sqrt{\frac{\pi}{2}}\,E_C. \label{eq:theorem}
\end{equation}
It assumes zero thickness, one valley, an isotropic mass, no disorder, zero temperature, projection on the lowest level, the Coulomb law in a uniform medium, and a fixed background cancelling the mean charge of the filled level. A uniform spin flip costs only $|g|\mu_BB$.

For an isotropic interaction $v(s)$ with transform $2\pi F(q)/q$ ($F=1$ for Coulomb), the exchange contribution is
\begin{equation}
 \Sigma[v]=\int_0^\infty s\,v(s)e^{-s^2/2}ds
 =\int_0^\infty F(q)e^{-q^2/2}dq. \label{eq:general}
\end{equation}

The orbitals $\phi_m(z)$, $z=x+iy$, have angular momentum $m=0,1,2,\ldots$, and $c^\dagger_{m\sigma}$ creates an electron in $\phi_m$ with spin $\sigma$. The direct and exchange integrals are
\begin{align}
 D_{mk}&=\iint \frac{|\phi_m(z)|^2|\phi_k(z')|^2}{|z-z'|}\,d^2z\,d^2z',\\
 X_{mk}&=\iint \frac{\bar\phi_m(z)\phi_k(z)\bar\phi_k(z')\phi_m(z')}
 {|z-z'|}\,d^2z\,d^2z'.
\end{align}
With the projected density $\rho(\mathbf r)=\sum_{ab\sigma}\bar\phi_a\phi_b\,c^\dagger_{a\sigma}c_{b\sigma}$ and the density $\rho_0$ of one filled spin level, the interaction energy including the background is
\begin{equation}
 H_I=\frac12\iint\frac{[\rho-\rho_0](\mathbf r)\,[\rho-\rho_0](\mathbf r')}{|\mathbf r-\mathbf r'|}\,d^2r\,d^2r'
 -\frac12\sqrt{\frac\pi2}\,\hat N, \label{eq:HI}
\end{equation}
where $\hat N$ is the number of electrons.

\subsection{Finite thickness}

Let both spins have the Fang--Howard density $\frac12b^3\zeta^2e^{-b\zeta}$ at depth $\zeta>0$. The mean depth is $\frac12b^3\cdot6/b^4=3/b$. Two charge sheets at depths $\zeta$ and $\zeta'$ interact with the transform $(2\pi/q)e^{-q|\zeta-\zeta'|}$, since a potential of wave number $q$ decays as $e^{-q|\zeta|}$ outside its sheet. Hence $F$ is the average of this exponential.

Measure depth in units of $1/b$ and put $x=q/b$. The two orders of the depths contribute equally. With $y$ the smaller depth and $u$ the difference,
\begin{align}
 F&=\frac12\int_0^\infty du\,e^{-(1+x)u}\int_0^\infty dy\,y^2(y+u)^2e^{-2y}\nonumber\\
 &=\frac12\int_0^\infty du\,e^{-(1+x)u}\left(\frac34+\frac34u+\frac14u^2\right)\nonumber\\
 &=\frac12\left[\frac3{4(1+x)}+\frac3{4(1+x)^2}+\frac1{2(1+x)^3}\right]\nonumber\\
 &=\frac{8+9x+3x^2}{8(1+x)^3}. \label{eq:FH}
\end{align}
The inner integrals are $\int y^4e^{-2y}dy=3/4$, $\int y^3e^{-2y}dy=3/8$ and $\int y^2e^{-2y}dy=1/4$. For a thin layer $F\simeq1-15x/8$, so the exchange falls to $\sqrt{\pi/2}-15/(8b)$ at first order in $1/b$. At fixed depth a stronger field shortens $l$ and makes the correction larger in units of $E_C$.

\subsection{A metal gate}

A metal plane at distance $d$ gives each charge an opposite image at distance $2d$ from the layer. The pair interaction becomes
\begin{equation}
 v(s)=\frac1s-\frac1{\sqrt{s^2+4d^2}} .
\end{equation}
The energy of an electron with its own image is the same for all electrons and cancels in the second difference. By Eq.~(\ref{eq:general}) the gate lowers the exchange by
\begin{equation}
 \int_0^\infty\frac{s\,e^{-s^2/2}}{\sqrt{s^2+4d^2}}\,ds\simeq\frac1{2d}
 \qquad(d\gg1). \label{eq:gate}
\end{equation}

\subsection{Landau-level mixing}

The projected theorem requires $\kappa=E_C/\hbar\omega_c\ll1$. This ratio falls as $B^{-1/2}$. When it is not small, virtual transitions to higher levels screen the interaction. A static estimate begins with the response of the filled level to a weak potential $\lambda\cos q(X+\xi)$. Here $X$ is the centre of the orbit and $\xi=(a+a^\dagger)/\sqrt2$ is the oscillator coordinate about it. Separating the exponential of $a+a^\dagger$ gives
\begin{equation}
 e^{iq\xi}|0\rangle=e^{-q^2/4}e^{iqa^\dagger/\sqrt2}|0\rangle,
 \qquad
 |\langle n|e^{iq\xi}|0\rangle|^2=\frac{(q^2/2)^n}{n!}e^{-q^2/2}.
\end{equation}
Averaged over $X$, the first-order energy vanishes and the squared matrix element of the cosine is half of this expression. The second-order energy per electron is
\begin{equation}
 -\frac{\lambda^2}{2\hbar\omega_c}S(q),\qquad
 S(q)=e^{-q^2/2}\sum_{n=1}^\infty\frac{(q^2/2)^n}{n\,n!}.
\end{equation}
If the density response is $-\chi\lambda\cos$, the energy per area is $-\chi\lambda^2/4$. Multiplying the energy per electron by the density $1/2\pi$ and equating the two gives $\chi=S/(\pi\hbar\omega_c)$. The induced charge adds its own potential. In the random-phase approximation this divides the interaction by one plus its product with $\chi$:
\begin{equation}
 F(q)\;\longrightarrow\;\frac{F(q)}{1+2\kappa F(q)S(q)/q}. \label{eq:screen}
\end{equation}
Putting this in Eq.~(\ref{eq:general}) gives a screened-exchange estimate. It neglects the frequency dependence of the screening, vertex corrections and other spin-dependent correlation. It is not a bound.

\subsection{Charges that carry a spin texture}

The theorem fixes the number of reversed spins. If that restriction is dropped, an added or removed charge may lower its energy by tilting spins around it. For a missing electron take the trial state
\begin{equation}
 |\theta\rangle=\prod_{m=0}^{M-2}
 \left(\sin\theta_m\,c^\dagger_{m\downarrow}
 +\cos\theta_m\,c^\dagger_{m+1\uparrow}\right)|{\rm vac}\rangle .
\end{equation}
When all angles vanish this is the filled level with a hole at $m=0$. The occupations are $n_{m\downarrow}=\sin^2\theta_m$ and $n_{m+1\uparrow}=\cos^2\theta_m$, with $n_{0\uparrow}=0$. The coherence between $m\downarrow$ and $(m+1)\uparrow$ is $g_m=\sin\theta_m\cos\theta_m$.

For a determinant the exchange energy is $-\frac12\sum_{\sigma\sigma'}\iint|\gamma_{\sigma\sigma'}(\mathbf r,\mathbf r')|^2/|\mathbf r-\mathbf r'|$, where $\gamma$ is the one-body density matrix. The two terms with $\sigma\ne\sigma'$ are equal and remove the factor $1/2$. With $Q_m=n_{m\uparrow}+n_{m\downarrow}-1$ the energy is
\begin{align}
 E[\theta]={}&\frac12\sum_{mk}Q_mD_{mk}Q_k
 -\frac12\sum_{mk\sigma}n_{m\sigma}X_{mk}n_{k\sigma}\nonumber\\
 &-\sum_{mk}g_mC_{mk}g_k+\frac{|g|\mu_BB}{E_C}\sum_m\sin^2\theta_m,
 \label{eq:texture}
\end{align}
where
\begin{equation}
 C_{mk}=\iint\frac{\bar\phi_{k+1}(z)\phi_{m+1}(z)\,\bar\phi_m(z')\phi_k(z')}
 {|z-z'|}\,d^2z\,d^2z'.
\end{equation}
The Zeeman energy is counted from all spins $\uparrow$. Minimizing over the angles gives an upper bound on the lowest energy with one electron missing. The drop below the plain hole is called the texture gain.

The added electron has the same gain. Exchange $c^\dagger_{m\sigma}$ with $c_{m,-\sigma}$ and take complex conjugates of all coefficients. The density then becomes
\begin{equation}
 \rho\;\to\;\sum_{ab\sigma}\phi_a\bar\phi_b\,c_{a\sigma}c^\dagger_{b\sigma}
 =2\rho_0-\rho ,
\end{equation}
because both spins together can hold the density $2\rho_0$. Thus $\rho-\rho_0$ changes sign and the first term of Eq.~(\ref{eq:HI}) is unchanged. The second term depends on the number of electrons alone, so it does not affect an energy drop at fixed number. The filled $\uparrow$ level maps to itself, and a hole with $k$ reversed spins maps to an added $\downarrow$ electron with $k$ further reversed spins. The Zeeman costs of the two textures therefore agree as well.

\subsection{A GaAs layer at 10 T}

Electrons in a GaAs heterojunction occupy a single valley with a nearly isotropic mass, which suits the theorem. The inputs are rough typical values: $\epsilon_r=13$, $m^*=0.067$ electron masses, $|g|=0.44$, mean depth $10$ nm, gate distance $100$ nm, single-particle lifetime $2$ ps and temperature $1$ K. Such inputs support two figures at most; further digits below serve only to let the arithmetic be followed. The value $0.44$ is that of the bulk band edge. Confinement and the field reduce it through band nonparabolicity, to roughly $0.36$--$0.42$ here. This hardly affects the total gap, but at $0.36$ the texture gain found below rises from $0.55$ to $0.71$ meV. At $B=10$ T the magnetic length is $8.113$ nm, and filling one requires $2.42\times10^{11}$ cm$^{-2}$. The energy scales are
\begin{equation}
 E_C=13.653\ {\rm meV},\quad \hbar\omega_c=17.279\ {\rm meV},\quad
 |g|\mu_BB=0.2547\ {\rm meV}.
\end{equation}
The theorem gives
\begin{align}
 \sqrt{\pi/2}\,E_C&=1.2533\times13.653\ {\rm meV}=17.11\ {\rm meV},\\
 \Delta&=17.11\ {\rm meV}+0.25\ {\rm meV}=17.37\ {\rm meV},
\end{align}
where the last sum uses unrounded terms. The exchange part corresponds to $199$ K and the total to $202$ K. Written as a Zeeman energy, the gap has the effective factor $0.44\times17.366/0.2547=30.0$. This factor describes the separated pair, not the uniform spin resonance.

Two of the neglected effects, thickness and level mixing, are large for these inputs. The gate and the textures give smaller changes, and the effect of disorder on the gap is not computed. Each is computed with the others left out, unless stated.

Thickness lowers the exchange from $17.1$ to $11.1$ meV, a loss of $35\%$ of the ideal value. The depth of $10$ nm exceeds the magnetic length, so the thin-layer expansion is of no use here. The figure depends on the profile. Self-consistent Hartree profiles at this density give $10.6$ meV without depletion charge and $11.4$ meV with $5\times10^{10}$ cm$^{-2}$, shifts of about $-0.5$ and $+0.3$ meV. Their subband spacings, about $5$ and $16$ meV, are comparable with $E_C$, so one rigid profile for both spins is itself an approximation.

The mixing ratio is $\kappa=13.653/17.279=0.79$, which is not small. Static screening alone gives $12.7$ meV. Screening and thickness together give $9.3$ meV, $46\%$ below the ideal value. At this $\kappa$ the screened figure indicates a size and should not be read as a prediction. Keeping Eq.~(\ref{eq:screen}) only to first order in $\kappa$ gives $\sqrt{\pi/2}-0.58\kappa$, or $10.8$ meV in place of $12.7$ meV, and $8.9$ meV in place of $9.3$ meV with thickness.

The gate removes $0.55$ meV. Equation~(\ref{eq:gate}) explains the size: $l/(2d)=8.113/200=0.041$ in units of $E_C$.

For textures the relevant ratio is $0.2547/13.653=0.019$. In the ideal layer the best determinant found lowers the hole by $0.55$ meV and contains about three reversed spins. The gain changes by $0.058$ meV when the number of angles rises from 40 to 200, and by $0.001$ meV from 140 to 200. Applied to both charges, it lowers the gap to
\begin{equation}
 17.366\ {\rm meV}-2\times0.551\ {\rm meV}=16.26\ {\rm meV}.
\end{equation}
This is a variational upper estimate of the lowest charged gap of the ideal layer. Further correlation can lower it. With the interaction unchanged, the gain of the determinant vanishes when the Zeeman ratio exceeds about $0.053$; at $0.2$ the minimization returns the plain hole. At the GaAs ratio, the thickness of $10$ nm reduces the gain from $0.55$ to $0.35$ meV.

The lifetime corresponds to a zero-field broadening $\hbar/\tau=0.33$ meV, about $2\%$ of the ideal gap. This is not the width of the Landau level, since $\omega_c\tau\approx52$ here. Short-range scatterers that give this lifetime spread the lowest level to a root-mean-square width $\sqrt{\hbar\omega_c(\hbar/\tau)/2\pi}\approx0.95$ meV. The self-consistent Born half-width is twice that, $1.9$ meV, or $11\%$ of the ideal gap. For smooth disorder from remote donors the width depends on the correlation length and is not fixed by $\tau$ alone. The thermal energy is $0.086$ meV. It is far below the exchange gap, but only about a third of the Zeeman energy, which is the cost of a uniform spin flip. The temperature at which the layer loses its polarization therefore cannot be read from the $202$ K of the separated pair.

\subsection{What carries over to devices}

For the inputs above the ideal gap is far from a realistic one. Among the effects computed here, zero thickness and the absence of level mixing are the assumptions that fail most, and correcting both takes the estimated exchange from $17$ to about $9$ meV. Disorder broadens the levels and can reduce the energy needed for conduction further; that reduction is not computed here. A thermally activated resistance should not be expected to return $17$ meV.

In a silicon MOS layer on the (100) surface the electrons occupy two valleys, so the single-valley theorem does not apply as it stands. The oxide also changes the interaction. For a strictly thin layer between media of permittivities $\epsilon_1$ and $\epsilon_2$, the field of an in-plane charge is radial and equal on both sides. Its flux through the two hemispheres gives $2\pi r^2\epsilon_0(\epsilon_1+\epsilon_2)\mathcal E=e$, where $\mathcal E$ is the field strength. The Coulomb law thus keeps its form with $\epsilon_r=(\epsilon_1+\epsilon_2)/2$. With this replacement the theorem holds for a single-valley layer at an interface, under its other assumptions. The numerical output below lists the inputs and main values of the GaAs example. It does not include the Hartree figures, the Zeeman ratio at which the texture gain vanishes, or the texture gains at $|g|=0.36$ and with finite thickness, which come from separate calculations.

\section*{Values computed for the example and the checks}
\begin{verbatim}
MODEL (energies in E_C, lengths in l)
sqrt(pi/2) = 1.253314 E_C
Fock eigenvalue, orbital m=0: -1.253314 E_C
Fock eigenvalue, orbital m=2: -1.253314 E_C
Fock eigenvalue, orbital m=5: -1.253314 E_C
exchange of m=0 with first 1 orbitals: 0.886227 E_C
exchange of m=0 with first 5 orbitals: 1.240631 E_C
exchange of m=0 with first 20 orbitals: 1.253314 E_C
uniform spin flip, interaction cost: 0.0e+00 E_C
GaAs LAYER, rough typical inputs
field 10.0 T, temperature 1.0 K
relative permittivity 13.0, mass 0.067 m_e
|g| 0.44, mean depth 10.0 nm
gate distance 100 nm, lifetime 2.0 ps
GaAs LAYER, ideal results
magnetic length 8.113 nm
density at filling one 2.418e+11 cm^-2
Coulomb energy E_C 13.653 meV
cyclotron energy 17.279 meV
Zeeman energy 0.2547 meV
exchange contribution 17.111 meV
exchange contribution 198.6 K
total single-particle spin gap 17.366 meV
total single-particle spin gap 201.5 K
effective g-factor 30.00
NEGLECTED EFFECTS
E_C / cyclotron energy 0.790
Zeeman energy / E_C 0.0187
exchange with thickness 11.144 meV
exchange with static screening 12.730 meV
exchange with both 9.316 meV
exchange lost to gate images 0.553 meV
texture gain per charge 0.551 meV
extra flipped spins in hole texture 2.99
gain shift, 40 to 200 angles 5.8e-02 meV
gain shift, 140 to 200 angles 1.0e-03 meV
ideal-layer gap with textures 16.264 meV
texture gain at Zeeman/E_C = 0.2: 0.0e+00 E_C
zero-field broadening hbar/lifetime 0.329 meV
thermal energy kT 0.0862 meV
\end{verbatim}
